# Disentangling a narrow band from a wide one on a chain: a numerical check

```python
# RESULT UNDER TEST
# Chain with a narrow orbital d and a wide orbital s (lattice constant a = 1):
#   H(k) = [[Ed, V], [V, Es]], Ed = eps + 2 td cos k, Es = -2 ts cos k.
# An outer energy window leaves only the d-like eigenstate outside a free
# interval (ka, kb). The one-dimensional subspace of least Omega_I is
# v = (cos theta, sin theta) with theta LINEAR in k across that interval, and
# its Wannier-interpolated band crosses the full hybridization gap.
# Omega_I: gauge-invariant spread; N: number of k-points; b: mesh spacing.
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq

ts, td, eps, V = 2.0, 0.2, 0.3, 0.3      # eV
window = (-1.2, 1.6)                     # eV
N = 120


def e_d(k):
    return eps + 2 * td * np.cos(k)


def e_s(k):
    return -2 * ts * np.cos(k)


def hamiltonian(k):
    return np.array([[e_d(k), V], [V, e_s(k)]])


def bands(k):
    mean = (e_d(k) + e_s(k)) / 2
    root = np.sqrt(((e_d(k) - e_s(k)) / 2) ** 2 + V ** 2)
    return mean - root, mean + root


def window_bases(n_k, win):
    """Eigenvectors inside the window at every mesh point."""
    out = []
    for k in 2 * np.pi * np.arange(n_k) / n_k:
        energy, vec = np.linalg.eigh(hamiltonian(k))
        out.append(vec[:, (energy >= win[0]) & (energy <= win[1])])
    return out


def omega_i(v):
    """Definition: both neighbours, weight 1/(2 b^2)."""
    n_k = len(v)
    b = 2 * np.pi / n_k
    total = 0.0
    for shift in (1, -1):
        overlap = np.sum(v.conj() * np.roll(v, shift, axis=0), axis=1)
        total += np.sum(1 - np.abs(overlap) ** 2) / (2 * b * b)
    return total / n_k


def relax(bases, start, sweeps):
    """Iterative disentanglement, one mesh point at a time."""
    v = start.copy()
    n_k = len(v)
    free = [j for j in range(n_k) if bases[j].shape[1] == 2]
    for _ in range(sweeps):
        for j in free:
            near = np.array([v[j - 1], v[(j + 1) % n_k]])
            amp = near.conj() @ bases[j]
            vec = np.linalg.eigh(amp.conj().T @ amp)[1][:, -1]
            v[j] = bases[j] @ vec
    return v


def random_start(bases, seed):
    rng = np.random.default_rng(seed)
    v = np.zeros((len(bases), 2), complex)
    for j, basis in enumerate(bases):
        m = basis.shape[1]
        c = rng.normal(size=m) + 1j * rng.normal(size=m)
        v[j] = basis @ (c / np.linalg.norm(c))
    return v


# --- hybridization gap: closed form against a dense scan
k_dense = np.linspace(0, np.pi, 200001)
low, high = bands(k_dense)
gap_bottom, gap_top = low.max(), high.min()
gap_formula = 4 * V * np.sqrt(ts * td) / (ts + td)
assert abs(gap_top - gap_bottom - gap_formula) < 1e-7
k0 = np.arccos(-eps / (2 * (ts + td)))
E0 = e_s(k0)
assert abs(e_d(k0) - E0) < 1e-12
assert abs(bands(k0)[1] - bands(k0)[0] - 2 * V) < 1e-12

# --- window: forced upper state, free interval, forced lower state
bases = window_bases(N, window)
counts = np.array([basis.shape[1] for basis in bases])
assert counts.min() == 1
half = np.arange(N // 2 + 1)
free_half = half[counts[half] == 2]
ja, jb = free_half[0] - 1, free_half[-1] + 1
n_links = jb - ja
assert np.all(np.diff(free_half) == 1) and n_links >= 5
k_mesh = 2 * np.pi * np.arange(N) / N
b = 2 * np.pi / N
ka, kb = k_mesh[ja], k_mesh[jb]
assert ka < k0 < kb
for j in half:
    if counts[j] == 1:
        energy = bases[j][:, 0] @ hamiltonian(k_mesh[j]) @ bases[j][:, 0]
        assert abs(energy - bands(k_mesh[j])[1 if j <= ja else 0]) < 1e-10


def theta_eigen(k):
    return 0.5 * np.arctan(2 * V / (e_d(k) - e_s(k)))


theta_a, theta_b = theta_eigen(ka), theta_eigen(kb)
Theta = theta_a - theta_b
assert theta_a > 0 > theta_b and Theta < np.pi / 2


def theta_opt(k, end=theta_b):
    """Predicted angle; end = theta_b + pi gives the long arc."""
    k = np.abs((np.asarray(k) + np.pi) % (2 * np.pi) - np.pi)
    line = theta_a + (end - theta_a) * (k - ka) / (kb - ka)
    inside = (k > ka + 1e-9) & (k < kb - 1e-9)
    return np.where(inside, line, theta_eigen(k))


def vectors(theta):
    return np.stack([np.cos(theta), np.sin(theta)], axis=1)


# --- iterative minimum from random complex starts against linear angle
v_pred = vectors(theta_opt(k_mesh))
worst = 0.0
for seed in (1, 2, 3):
    v_num = relax(bases, random_start(bases, seed), 900)
    fidelity = np.abs(np.sum(v_num.conj() * v_pred, axis=1)) ** 2
    worst = max(worst, np.max(1 - fidelity))
assert worst < 1e-9
omega_num = omega_i(v_num)


def free_part(v):
    ov = np.sum(v[ja:jb].conj() * v[ja + 1:jb + 1], axis=1)
    return 2 * np.sum(1 - np.abs(ov) ** 2) / (N * b * b)


def arc_cost(angle):
    return 2 * n_links * np.sin(angle / n_links) ** 2 / (N * b * b)


assert abs(free_part(v_num) - arc_cost(Theta)) < 1e-9

# --- real-vector trap on the long arc, and release by complex noise
v_long = relax(bases, vectors(theta_opt(k_mesh, theta_b + np.pi)), 200)
omega_long = omega_i(v_long)
assert abs(free_part(v_long) - arc_cost(np.pi - Theta)) < 1e-9
d_long = np.min(v_long[:, 0] ** 2)
rng = np.random.default_rng(5)
v_kick = v_long.astype(complex)
for j in np.where(counts == 2)[0]:
    v_kick[j] += 0.01 * (rng.normal(size=2) + 1j * rng.normal(size=2))
    v_kick[j] /= np.linalg.norm(v_kick[j])
omega_released = omega_i(relax(bases, v_kick, 2000))
assert abs(omega_released - omega_num) < 1e-8 < omega_long - omega_num

# --- no restricting window: zero spread, arbitrary orbital character
open_bases = window_bases(24, (-99.0, 99.0))
open_weights, open_omegas = [], []
for seed in (11, 12, 13, 14):
    v_open = relax(open_bases, random_start(open_bases, seed), 600)
    open_omegas.append(omega_i(v_open))
    open_weights.append(np.mean(np.abs(v_open[:, 0]) ** 2))
assert max(open_omegas) < 1e-9
assert max(open_weights) - min(open_weights) > 0.1

# --- continuum spread against second moment of the Wannier function


def slope_squared(k):
    diff = e_d(k) - e_s(k)
    return (2 * V * (ts + td) * np.sin(k) / (diff ** 2 + 4 * V ** 2)) ** 2


forced = quad(slope_squared, 0, ka)[0] + quad(slope_squared, kb, np.pi)[0]
omega_cont = (forced + Theta ** 2 / (kb - ka)) / np.pi
n_fine = 16 * N
v_fine = vectors(theta_opt(2 * np.pi * np.arange(n_fine) / n_fine))
wannier = np.fft.ifft(v_fine, axis=0)
cells = np.fft.fftfreq(n_fine, 1 / n_fine)
weight = np.sum(np.abs(wannier) ** 2, axis=1)
center = np.sum(cells[np.abs(cells) < n_fine / 2]
                * weight[np.abs(cells) < n_fine / 2])
second_moment = np.sum(cells ** 2 * weight)
assert abs(center) < 1e-10
# slope jumps at the window edges leave an error of order 1/n_fine
assert abs(second_moment / omega_cont - 1) < 0.015
d_total = np.sum(np.abs(wannier[:, 0]) ** 2)

# --- comparison: subspaces made of eigenstates


def eigen_path(n_k, rule):
    out = []
    for k in 2 * np.pi * np.arange(n_k) / n_k:
        vec = np.linalg.eigh(hamiltonian(k))[1]
        pick = 0 if rule == "lower" else np.argmax(vec[0] ** 2)
        out.append(vec[:, pick])
    return np.array(out)


omega_lower = omega_i(eigen_path(N, "lower"))
omega_jump = omega_i(eigen_path(N, "d-like"))
omega_jump_2n = omega_i(eigen_path(2 * N, "d-like"))
assert 1.8 < omega_jump_2n / omega_jump < 2.2
lower_d = eigen_path(N, "lower")[:, 0] ** 2
assert lower_d[0] < 0.1 and lower_d[N // 2] > 0.9

# --- Wannier interpolation of the numerically disentangled band
e_mesh = np.array([(v.conj() @ hamiltonian(k) @ v).real
                   for v, k in zip(v_num, k_mesh)])
hop = np.array([np.mean(e_mesh * np.cos(k_mesh * R))
                for R in range(N // 2 + 1)])
factor = np.full(N // 2 + 1, 2.0)
factor[0] = factor[-1] = 1.0


def interpolated(k):
    phase = np.cos(np.multiply.outer(k, np.arange(N // 2 + 1)))
    return phase @ (factor * hop)


def energy_cont(k):
    th = theta_opt(k)
    return (e_d(k) * np.cos(th) ** 2 + e_s(k) * np.sin(th) ** 2
            + V * np.sin(2 * th))


assert np.max(np.abs(interpolated(k_mesh) - e_mesh)) < 1e-8
k_plot = np.linspace(0, np.pi, 4001)
e_plot = interpolated(k_plot)
interp_error = np.max(np.abs(e_plot - energy_cont(k_plot)))
assert interp_error < 2e-3
e_at_k0 = float(interpolated(k0))
e_k0_formula = E0 + V * np.sin(2 * float(theta_opt(k0)))
assert abs(e_at_k0 - e_k0_formula) < 5e-4
assert E0 - V < e_at_k0 < E0 + V
for edge in (gap_top, gap_bottom):
    assert np.sum(np.diff(np.sign(e_plot - edge)) != 0) == 1
k_enter = brentq(lambda k: float(interpolated(k)) - gap_top, ka, kb)
k_leave = brentq(lambda k: float(interpolated(k)) - gap_bottom, ka, kb)
assert ka < k_enter < k_leave < kb
d_weight = np.abs(v_num[:, 0]) ** 2
d_edge = min(np.cos(theta_a) ** 2, np.cos(theta_b) ** 2)
assert np.min(d_weight[ja:jb + 1]) > d_edge - 1e-9 and d_edge > 0.5

# --- quadratic departure from the eigenbands at both window edges
for edge, side, which in ((ka, 1, 1), (kb, -1, 0)):
    dep = [abs(energy_cont(edge + side * x) - bands(edge + side * x)[which])
           for x in (0.002, 0.001)]
    assert abs(dep[0] / dep[1] - 4) < 0.1

print(f"t_s, t_d = {ts}, {td} eV; eps, V = {eps}, {V} eV")
print(f"outer window = {window[0]} to {window[1]} eV; N = {N}")
print(f"bare crossing k0 = {k0:.4f} 1/a, E0 = {E0:.4f} eV")
print(f"direct splitting at k0 = {2 * V:.4f} eV")
print(f"gap bottom, top = {gap_bottom:.4f}, {gap_top:.4f} eV")
print(f"full gap, closed form = {gap_formula:.4f} eV")
print(f"ka, kb = {ka:.4f}, {kb:.4f} 1/a; links n = {n_links}")
print(f"theta_a, theta_b = {theta_a:.4f}, {theta_b:.4f} rad")
print(f"Theta = {Theta:.4f} rad; step = {Theta / n_links:.5f} rad")
print(f"worst 1 - fidelity, 3 random starts = {worst:.1e}")
print("k (1/a)  theta (rad)  E_lower  E_upper  E_band (eV)  d weight")
rows = sorted(set(range(ja, jb + 1, 2)) | {jb})
for j in rows:
    lo, up = bands(k_mesh[j])
    print(f"{k_mesh[j]:.4f}  {float(theta_opt(k_mesh[j])):+.4f}  {lo:+.4f}"
          f"  {up:+.4f}  {e_mesh[j]:+.4f}  {d_weight[j]:.4f}")
print(f"Omega_I, optimal subspace = {omega_num:.5f} a^2")
print(f"  of which free intervals = {free_part(v_num):.5f} a^2")
print(f"Omega_I, continuum formula = {omega_cont:.5f} a^2")
print(f"Wannier second moment, N = {n_fine}: {second_moment:.5f} a^2")
print(f"total d weight of Wannier function = {d_total:.4f}")
print(f"Omega_I, real long arc = {omega_long:.4f} a^2")
print(f"  smallest d weight on long arc = {d_long:.4f}")
print(f"Omega_I after complex kick = {omega_released:.5f} a^2")
print(f"Omega_I, lower eigenband = {omega_lower:.4f} a^2")
print(f"  its d weight at k = 0, pi: {lower_d[0]:.4f}, "
      f"{lower_d[N // 2]:.4f}")
print(f"Omega_I, d-like eigenstates, N = {N}: {omega_jump:.3f} a^2")
print(f"Omega_I, d-like eigenstates, N = {2 * N}: "
      f"{omega_jump_2n:.3f} a^2")
print("no restricting window, d weights of 4 runs: "
      + ", ".join(f"{w:.3f}" for w in open_weights))
print(f"  largest Omega_I of these runs = {max(open_omegas):.1e} a^2")
print(f"interpolated band at k0 = {e_at_k0:.4f} eV")
print(f"E0 + V sin(2 theta(k0)) = {e_k0_formula:.4f} eV")
print(f"band enters gap at k = {k_enter:.4f} 1/a")
print(f"band leaves gap at k = {k_leave:.4f} 1/a")
print(f"largest |E_band - E_d| = "
      f"{np.max(np.abs(e_plot - e_d(k_plot))):.4f} eV")
print(f"largest interpolation error = {1000 * interp_error:.3f} meV")
print("done: every assertion held")
```

Printed output:

```
t_s, t_d = 2.0, 0.2 eV; eps, V = 0.3, 0.3 eV
outer window = -1.2 to 1.6 eV; N = 120
bare crossing k0 = 1.6390 1/a, E0 = 0.2727 eV
direct splitting at k0 = 0.6000 eV
gap bottom, top = 0.1002, 0.4452 eV
full gap, closed form = 0.3450 eV
ka, kb = 1.2566, 1.9897 1/a; links n = 14
theta_a, theta_b = 0.1734, -0.1915 rad
Theta = 0.3649 rad; step = 0.02606 rad
worst 1 - fidelity, 3 random starts = 6.7e-16
k (1/a)  theta (rad)  E_lower  E_upper  E_band (eV)  d weight
1.2566  +0.1734  -1.2886  +0.4762  +0.4762  0.9702
1.3614  +0.1213  -0.9017  +0.4532  +0.4375  0.9854
1.4661  +0.0692  -0.5223  +0.4460  +0.3796  0.9952
1.5708  +0.0171  -0.1854  +0.4854  +0.3101  0.9997
1.6755  -0.0351  +0.0277  +0.6486  +0.2374  0.9988
1.7802  -0.0872  +0.0947  +0.9538  +0.1694  0.9924
1.8850  -0.1393  +0.0974  +1.3151  +0.1143  0.9807
1.9897  -0.1915  +0.0792  +1.6851  +0.0792  0.9638
Omega_I, optimal subspace = 0.07253 a^2
  of which free intervals = 0.05781 a^2
Omega_I, continuum formula = 0.07260 a^2
Wannier second moment, N = 1920: 0.07287 a^2
total d weight of Wannier function = 0.9900
Omega_I, real long arc = 3.3190 a^2
  smallest d weight on long arc = 0.0001
Omega_I after complex kick = 0.07253 a^2
Omega_I, lower eigenband = 0.8938 a^2
  its d weight at k = 0, pi: 0.0040, 0.9947
Omega_I, d-like eigenstates, N = 120: 6.548 a^2
Omega_I, d-like eigenstates, N = 240: 12.841 a^2
no restricting window, d weights of 4 runs: 0.489, 0.226, 0.132, 0.848
  largest Omega_I of these runs = 1.3e-15 a^2
interpolated band at k0 = 0.2626 eV
E0 + V sin(2 theta(k0)) = 0.2626 eV
band enters gap at k = 1.3445 1/a
band leaves gap at k = 1.9192 1/a
largest |E_band - E_d| = 0.0632 eV
largest interpolation error = 0.157 meV
done: every assertion held
```
